QUESTION

I have a graphene sheet lying flat on a polar substrate, as a model for epitaxial graphene on SiC. At fixed in-plane wavevector q the sheet plasmon and the surface phonon mix into an upper and a lower mode. If I change one parameter, which way does each mode energy move, and by how much?

Baseline: surface-phonon energy of the bare substrate ħω_SO = 116 meV, Fermi energy E_F = 0.3 eV, q = 0.05 nm⁻¹, vacuum above. For the substrate I use an assumed high-frequency permittivity ε_∞ = 6.5 and an assumed static permittivity ε_s = 10. All mode energies below are therefore results of this model.

The changes, each made from the baseline unless I say otherwise:

(a) E_F is doubled to 0.6 eV.
(b) E_F is doubled in the same way, but at a tenth of the wavevector, q = 0.005 nm⁻¹.
(c) The carrier density is halved.
(d) The vacuum above is replaced by a thick cap with an assumed frequency-independent permittivity ε_t = 4, at unchanged E_F.
(e) ε_s is raised to an assumed 12, with ω_TO and ε_∞ held.
(f) ε_s is raised to the same value, but with ω_SO and ε_∞ held.

PREMISES AND MODE EQUATION

I neglect retardation and damping. The substrate is an isotropic half-space with one oscillator, whose transverse frequency is ω_TO:

ε(ω) = ε_∞ + (ε_s − ε_∞) ω_TO²/(ω_TO² − ω²).

The medium above has permittivity ε_t, with ε_t = 1 for vacuum. ε₀ is the vacuum permittivity, e the elementary charge, and fields vary as exp(iqx − iωt).

For the sheet I take the zero-temperature intraband conductivity of a linear band with speed v, in the limit of small q. Two spins and two valleys give four copies of the Fermi circle, whose radius is k_F = E_F/(ħv). Integrating v_x² around it gives

σ = (i e²/ω) · 4/(2π)² · ∫ v² cos²θ · k_F/(ħv) dθ = i e² E_F/(π ħ² ω).

The speed v has dropped out.

The potential is φ exp(−q|z|) on both sides, so the jump of the normal displacement at the sheet is ε₀ q (ε_t + ε) φ. This must equal the sheet charge density ρ. Continuity gives ρ = q j/ω, and the current density is j = −i q σ φ. Hence ρ = q² e² E_F φ/(π ħ² ω²), and the mode condition is

ε_t + ε(ω) = e² E_F q/(π ε₀ ħ² ω²).

I work with squared energies: x = (ħω)², T = (ħω_TO)², S = (ħω_SO)², and A = e² E_F q/(π ε₀). The condition becomes

ε_t + ε = A/x.

Putting the left side over a common denominator gives

ε_t + ε = (ε_t + ε_∞)(x − S)/(x − T), with S = T (ε_s + ε_t)/(ε_∞ + ε_t).

With P = (ħω_p)² = A/(ε_t + ε_∞), the hybrid-mode equation is

x (x − S) = P (x − T),

or, in frequencies, ω²(ω² − ω_SO²) = ω_p²(ω² − ω_TO²). Its roots are

x± = ½ [S + P ± √((S + P)² − 4PT)].

I keep two relations for the reasoning:

sum: x₊ + x₋ = S + P
product: x₊ x₋ = P T

In the limit q → 0 the upper mode starts at ω_SO, and x₋/A tends to 1/(ε_t + ε_s). In the limit q → ∞ of the model equation the lower mode saturates at ω_TO, while x₊ − P tends to S − T.

REASONING FIRST

To get signs, I look at

G(x) = ε_t + ε − A/x.

Its slope is (ε_s − ε_∞)T/(T − x)² + A/x², which is positive for ε_s > ε_∞. On the interval from 0 to T, G climbs from −∞ to +∞. Above T it climbs from −∞ to ε_t + ε_∞. There is one root in each interval, so the lower mode lies below ω_TO and the upper mode above it. Anything that lowers G at fixed x pushes a root up, and anything that raises G pushes it down.

(a) A larger E_F raises A and lowers G everywhere. Both modes go up. For the size, let N = A/x and K = N + x (ε_s − ε_∞)T/(T − x)². Differentiating G = 0 gives

d ln x/d ln A = N/K.

This lies between 0 and 1, so on doubling E_F each energy grows by a factor between 1 and √2. The product relation says more: x₊x₋ is proportional to A, so the two energy factors multiply to √2. One mode's gain limits the other's.

Which mode gains more? The limits tell me that the response sits in the lower mode at small A and in the upper mode at large A. A finite step can carry the larger share from one mode to the other, so I should not rank the two gains by the initial slope alone.

(b) At a tenth of the wavevector, A is ten times smaller. The q → 0 limits have an upper mode that ignores E_F and a lower energy proportional to √E_F. I predict that most of the factor √2 now goes to the lower mode.

(c) For a linear band k_F = √(πn), with n the carrier density, so E_F is proportional to √n. Halving n divides A by √2. Both modes go down, and their energy factors multiply to √(1/√2).

(d) The cap raises ε_t and hence G, so both modes go down. The product x₊x₋ = A T/(ε_t + ε_∞) fixes the combined energy factor at √((1 + ε_∞)/(ε_t + ε_∞)). The initial slope is d ln x/dε_t = −1/K. At the baseline K is 10.2 for the upper mode and 28.2 for the lower, so the upper mode starts to fall faster in relative terms.

(e) Below ω_TO the lattice term of ε is positive and adds to the screening. Above ω_TO it is negative and subtracts from it. A stronger lattice term therefore pushes the lower mode down and the upper mode up. P and T are unchanged, so the product of the two energies is unchanged: if the upper energy grows by a factor r, the lower one shrinks by 1/r. In meV the upper shift is larger, because the upper energy is larger and r − 1 exceeds 1 − 1/r.

(f) Now S and P stay put, while T = S (1 + ε_∞)/(1 + ε_s) must fall. The sum of the squared energies is fixed and their product falls, so the modes again move apart. The two shifts in x are equal and opposite. Since x₋ is smaller than x₊, the lower mode has the larger relative change in x. I expect the lower energy to move more this time, and I check that below.

THEN THE CALCULATION

The baseline permittivities give ħω_TO = 95.8 meV, and the unmixed plasmon energy is ħω_p = 107 meV. The roots are

upper: 140 meV
lower: 73.5 meV

(a) E_F doubled:
upper: 171 meV, up by 22.3 %
lower: 85.0 meV, up by 15.6 %

The energy factors multiply to 1.414, which is √2. The warning about slopes matters here. At the baseline the local exponents d ln ω/d ln E_F = ½ N/K are 0.216 for the upper mode and 0.284 for the lower. After doubling they are 0.359 and 0.141. The larger exponent has changed sides, and over the whole step the upper mode gains more.

(b) E_F doubled at the smaller q:
upper: from 117.7 to 119.5 meV, up by 1.56 %
lower: from 27.6 to 38.5 meV, up by 39.3 %

The sign is the same as in (a), but the lower mode now takes the larger gain.

(c) Density halved:
upper: 131 meV, down by 6.06 %
lower: 65.8 meV, down by 10.5 %

The combined factor is 0.841, equal to √(1/√2). The lower mode loses more in per cent.

(d) Cap added:
upper: 125 meV, down by 10.6 %
lower: 69.5 meV, down by 5.42 %

The combined factor is 0.845. The surface-phonon energy itself has dropped to 111 meV, so I must not keep the bare-surface value of ω_SO in the capped problem. The order of the two relative falls agrees with the initial slopes.

(e) Larger ε_s at fixed ω_TO:
upper: 151 meV, up by 7.88 %
lower: 68.1 meV, down by 7.30 %

The surface-phonon energy rises to 126 meV. The upper mode moves by 11.0 meV and the lower by 5.37 meV, in opposite directions, and the product of the energies stays where it was.

(f) Larger ε_s at fixed ω_SO:
upper: 144 meV, up by 2.69 %
lower: 65.8 meV, down by 10.4 %

Here ħω_TO has fallen to 88.1 meV. The signs match (e), but the sizes do not: the lower mode now moves more, both in per cent and in meV. "Raise ε_s" is an incomplete instruction until I say which frequency is held.

ANSWER IN SHORT

More carriers raise both modes, and a cap lowers both. A stronger lattice response, in either version (e) or (f), drives them apart. The product of the two mode energies is ħω_p · ħω_TO. At fixed q it grows as √E_F, falls with the cap, stays constant in (e) and falls in (f). So if both energies shift while their product stays fixed, a change of E_F alone cannot be the cause within this model.